# Frank's Hollow-Core Radius and the Square Law for SiC Micropipes: test program

```python
"""
Hollow-core screw dislocation: Frank's equilibrium radius.

Result under test: the energy per length
    E(r) = mu b^2/(4 pi) ln(R/r) + 2 pi gamma r
has its minimum at r_F = mu b^2/(8 pi^2 gamma), so r_F grows as b^2.

mu: shear modulus c44; b: Burgers vector; gamma: surface energy;
r: hole radius; R: outer radius; A = mu b^2/(4 pi);
dg: free energy per volume needed to move crystal into the vapour.
Internal units: nm, GPa and J/m^2 (1 GPa nm = 1 J/m^2).
Energy per length is then in nJ/m. Material inputs are rough round values.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ellipe

mu, gamma = 170.0, 2.0
a_lattice, c_lattice = 0.31, 1.5
pairs_per_cell = 6
R = 1.0e4
temperature = 2500.0
to_eV_per_nm = 1e-18 / charge


def prefactor(b):
    return mu * b**2 / (4 * np.pi)


def frank(b, surface=gamma):
    return mu * b**2 / (8 * np.pi**2 * surface)


def minimum(energy, low=0.01, high=5000.0):
    """Minimise over the logarithm of the radius; return radius, energy."""
    res = minimize_scalar(lambda t: energy(np.exp(t)),
                          bounds=(np.log(low), np.log(high)),
                          method="bounded", options={"xatol": 1e-10})
    return np.exp(res.x), res.fun


# Screw field in a hexagonal crystal with its c axis along z.
x, y = sp.symbols("x y", real=True)
bs, c11, c12, c13, c33, c44 = sp.symbols("b c11 c12 c13 c33 c44",
                                         positive=True)
stiffness = sp.Matrix([
    [c11, c12, c13, 0, 0, 0], [c12, c11, c13, 0, 0, 0],
    [c13, c13, c33, 0, 0, 0], [0, 0, 0, c44, 0, 0],
    [0, 0, 0, 0, c44, 0], [0, 0, 0, 0, 0, (c11 - c12) / 2]])
uz = bs * sp.atan2(y, x) / (2 * sp.pi)
strain = sp.Matrix([0, 0, 0, sp.diff(uz, y), sp.diff(uz, x), 0])
stress = stiffness * strain
sxx, syy, szz, syz, sxz, sxy = stress
force = [sp.diff(sxx, x) + sp.diff(sxy, y),
         sp.diff(sxy, x) + sp.diff(syy, y),
         sp.diff(sxz, x) + sp.diff(syz, y)]
traction = [x * sxx + y * sxy, x * sxy + y * syy, x * sxz + y * syz]
assert all(sp.simplify(q) == 0 for q in force + traction)
density_symbolic = sp.simplify((strain.T * stress)[0] / 2)
density = sp.lambdify((x, y, bs, c44), density_symbolic, "numpy")
angles = 2 * np.pi * (np.arange(8) + 0.5) / 8


def elastic_energy(r, b, outer=R):
    """Integrate the strain energy density over the annulus."""
    def ring(t):
        s = np.exp(t)
        w = density(s * np.cos(angles), s * np.sin(angles), b, mu)
        return 2 * np.pi * s**2 * np.mean(w)
    return quad(ring, np.log(r), np.log(outer), epsabs=1e-11)[0]


def total_energy(r, b, dg=0.0, outer=R):
    return (elastic_energy(r, b, outer) + 2 * np.pi * gamma * r
            + np.pi * r**2 * dg)


# Frank's radius, its energy and its exponent from direct minimisation.
orders = np.array([1, 2, 3, 4, 6, 8, 10])
burgers = orders * c_lattice
found = []
for b in burgers:
    r_num, e_num = minimum(lambda r: total_energy(r, b))
    found.append(r_num)
    assert abs(r_num / frank(b) - 1) < 1e-4
    e_formula = prefactor(b) * (np.log(R / frank(b)) + 1)
    assert abs(e_num / e_formula - 1) < 1e-7
found = np.array(found)
exponent = np.polyfit(np.log(burgers), np.log(found), 1)[0]
assert abs(exponent - 2) < 1e-4
b3, b10 = 3 * c_lattice, 10 * c_lattice
r_other, _ = minimum(lambda r: total_energy(r, b3, outer=10 * R))
assert abs(r_other / found[2] - 1) < 1e-4
wall_density = density(found[2], 0.0, b3, mu)
assert abs(wall_density * found[2] / gamma - 1) < 3e-4

# Elliptical hole: traction-free field, quadrature energy, best shape.
nodes, weights = np.polynomial.legendre.leggauss(60)
theta = 2 * np.pi * np.arange(256) / 256


def ellipse_elastic(p, q, b):
    edge = p * q / np.sqrt((q * np.cos(theta))**2 + (p * np.sin(theta))**2)
    half = np.log(R / edge) / 2
    radius = np.exp(np.log(edge)[:, None] + half[:, None] * (nodes + 1))
    z = radius * np.exp(1j * theta)[:, None]
    w = mu / 2 * (b / (2 * np.pi))**2 / np.abs(z**2 - (p**2 - q**2))
    return 2 * np.pi * np.mean(half * ((w * radius**2) @ weights))


def perimeter(p, q):
    return 4 * p * ellipe(1 - (q / p)**2)


p0, q0 = 40.0, 20.0
z_edge = p0 * np.cos(theta) + 1j * q0 * np.sin(theta)
slope = 1 / (z_edge * np.sqrt(1 - (p0**2 - q0**2) / z_edge**2))
normal_strain = (slope.imag * np.cos(theta) / p0
                 + slope.real * np.sin(theta) / q0)
assert np.max(np.abs(normal_strain)) < 1e-12
ellipse_formula = prefactor(b3) * np.log(2 * R / (p0 + q0))
assert abs(ellipse_elastic(p0, q0, b3) / ellipse_formula - 1) < 1e-6
size, _ = minimum(lambda s: ellipse_elastic(2 * s, s, b3)
                  + gamma * perimeter(2 * s, s), 1.0, 500.0)
ellipse_ratio = gamma * perimeter(2 * size, size) / prefactor(b3)
assert abs(ellipse_ratio - 1) < 1e-4


def shape_energy(logs):
    p, q = np.exp(logs)
    return prefactor(b3) * np.log(2 * R / (p + q)) + gamma * perimeter(p, q)


shape = minimize(shape_energy, np.log([40.0, 12.0]), method="Nelder-Mead",
                 options={"xatol": 1e-8, "fatol": 1e-11, "maxiter": 2000})
assert np.max(np.abs(np.exp(shape.x) / frank(b3) - 1)) < 1e-3


# Filled core of effective radius b/alpha against the hollow core.
def filled_threshold(alpha):
    return 8 * np.pi**2 * np.e * gamma / (alpha * mu)


for alpha in (1.0, 4.0):
    def advantage(b):
        hollow = minimum(lambda r: total_energy(r, b))[1]
        return hollow - elastic_energy(b / alpha, b)
    b_equal = brentq(advantage, 0.3, 8.0, xtol=1e-8)
    assert abs(b_equal / filled_threshold(alpha) - 1) < 1e-4

# Supersaturation and undersaturation of the vapour.
pair_volume = np.sqrt(3) / 2 * a_lattice**2 * c_lattice / pairs_per_cell


def driving(sigma):
    joule_per_m3 = boltzmann * temperature * np.log1p(sigma)
    return joule_per_m3 / (pair_volume * 1e-27) * 1e-9


def driven_radius(b, dg):
    rf = frank(b)
    return 2 * rf / (1 + np.sqrt(1 + 4 * dg * rf / gamma))


def driven_exponent(b, dg):
    r = driven_radius(b, dg)
    return 2 * (gamma + r * dg) / (gamma + 2 * r * dg)


for sigma in (0.001, 0.01):
    dg = driving(sigma)
    r_mid = minimum(lambda r: total_energy(r, b10, dg))[0]
    r_low = minimum(lambda r: total_energy(r, b10 * 0.99, dg))[0]
    r_high = minimum(lambda r: total_energy(r, b10 * 1.01, dg))[0]
    local = np.log(r_high / r_low) / np.log(1.01 / 0.99)
    assert abs(r_mid / driven_radius(b10, dg) - 1) < 1e-4
    assert abs(local - driven_exponent(b10, dg)) < 3e-3
dg_limit = -gamma / (4 * frank(b10))
grid = np.geomspace(20.0, 4000.0, 600)
stable = np.diff([total_energy(r, b10, 0.98 * dg_limit) for r in grid])
runaway = np.diff([total_energy(r, b10, 1.02 * dg_limit) for r in grid])
assert np.any(stable > 0) and np.all(runaway < 0)
assert abs(driven_radius(b10, dg_limit * (1 - 1e-10))
           / (2 * frank(b10)) - 1) < 1e-4
sigma_limit = np.expm1(dg_limit * 1e9 * pair_volume * 1e-27
                       / (boltzmann * temperature))


# Periodic shear law as a gauge of nonlinear elasticity.
def soft_density(r, b):
    return mu / (4 * np.pi**2) * (1 - np.cos(b / r))


def soft_radius(b):
    rf = frank(b)
    return brentq(lambda r: r * soft_density(r, b) - gamma,
                  0.6 * rf, 1.2 * rf)


b2 = 2 * c_lattice


def soft_energy(r):
    integral = quad(lambda t: 2 * np.pi * np.exp(2 * t)
                    * soft_density(np.exp(t), b2),
                    np.log(r), np.log(200.0), epsabs=1e-11)[0]
    return integral + 2 * np.pi * gamma * r


soft_direct, _ = minimum(soft_energy, 6.0, 20.0)
assert abs(soft_direct / soft_radius(b2) - 1) < 1e-4


# Twist of a rod with free ends.
def twist_gain(r, b):
    return prefactor(b) * (R**2 - r**2) / (R**2 + r**2)


def twisted_energy(k, r, b):
    rate = k * b / (2 * np.pi * R**2)
    return quad(lambda s: np.pi * mu * s
                * (b / (2 * np.pi * s) - rate * s)**2, r, R)[0]


r_test = 2000.0
best_twist = minimize_scalar(lambda k: twisted_energy(k, r_test, b10),
                             bounds=(0, 4), method="bounded")
gain_direct = elastic_energy(r_test, b10) - best_twist.fun
assert abs(gain_direct / twist_gain(r_test, b10) - 1) < 1e-6
r_twist, _ = minimum(lambda r: prefactor(b10) * np.log(R / r)
                     - twist_gain(r, b10) + 2 * np.pi * gamma * r,
                     10.0, 2000.0)
twist_shift = r_twist / frank(b10) - 1
assert abs(twist_shift / (-4 * frank(b10)**2 / R**2) - 1) < 0.05

# Worked example.
print(f"Shear modulus c44: {mu:.0f} GPa")
print(f"Surface energy: {gamma:.1f} J/m^2")
print(f"Lattice parameters a, c: {a_lattice:.2f}, {c_lattice:.2f} nm")
print(f"Outer radius: {R:.0f} nm")
print("n; b (nm); Frank radius (nm); minimised (nm); wall strain (%)")
for n, b, r_num in zip(orders, burgers, found):
    wall = 100 * b / (2 * np.pi * frank(b))
    print(f"{n:2d}; {b:5.1f}; {frank(b):7.2f}; {r_num:7.2f}; {wall:5.2f}")
print(f"Fitted exponent of minimised radii: {exponent:.5f}")
print(f"n=10 prefactor A: {prefactor(b10)*to_eV_per_nm:.1f} eV/nm")
wall_cost = 2 * np.pi * gamma * frank(b10) * to_eV_per_nm
print(f"n=10 wall energy at minimum: {wall_cost:.1f} eV/nm")
e10 = total_energy(frank(b10), b10) * to_eV_per_nm
e1 = total_energy(frank(c_lattice), c_lattice) * to_eV_per_nm
print(f"n=10 total energy: {e10:.0f} eV/nm")
print(f"Ten separate hollow n=1 lines: {10*e1:.0f} eV/nm")
print(f"Ellipse 2:1, wall energy / A: {ellipse_ratio:.5f}")
for alpha in (1.0, 4.0):
    print(f"Hollow-core threshold b, alpha={alpha:.0f}: "
          f"{filled_threshold(alpha):.2f} nm")
for surface in (1.0, 4.0):
    print(f"n=10 radius for gamma={surface:.0f} J/m^2: "
          f"{frank(b10, surface):.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Volume per SiC pair: {pair_volume:.5f} nm^3")
for sigma in (0.001, 0.01):
    dg = driving(sigma)
    print(f"Supersaturation {100*sigma:.1f} %: dg = {dg*1e3:.3f} MJ/m^3")
    for n in (3, 10):
        b = n * c_lattice
        print(f"  n={n}: radius {driven_radius(b, dg):.2f} nm, "
              f"local exponent {driven_exponent(b, dg):.3f}")
print(f"n=10 etching limit: dg = {dg_limit*1e3:.3f} MJ/m^3")
print(f"n=10 limiting undersaturation: {-100*sigma_limit:.3f} %")
print(f"n=10 radius at etching limit: {2*frank(b10):.1f} nm")
for n in (1, 2, 10):
    b = n * c_lattice
    change = 100 * (soft_radius(b) / frank(b) - 1)
    print(f"Periodic shear law, n={n}: radius change {change:.3f} %")
hex_side = prefactor(b10) / (6 * gamma)
print(f"n=10 hexagonal hole side: {hex_side:.1f} nm")
print(f"n=10 hexagon centre-to-face: {hex_side*np.sqrt(3)/2:.1f} nm")
print(f"n=10 free-rod twist: radius change {100*twist_shift:.3f} %")
print("checks complete")
```

Running it gives:

```
Shear modulus c44: 170 GPa
Surface energy: 2.0 J/m^2
Lattice parameters a, c: 0.31, 1.50 nm
Outer radius: 10000 nm
n; b (nm); Frank radius (nm); minimised (nm); wall strain (%)
 1;   1.5;    2.42;    2.42;  9.86
 2;   3.0;    9.69;    9.69;  4.93
 3;   4.5;   21.80;   21.80;  3.29
 4;   6.0;   38.76;   38.76;  2.46
 6;   9.0;   87.20;   87.20;  1.64
 8;  12.0;  155.02;  155.02;  1.23
10;  15.0;  242.22;  242.22;  0.99
Fitted exponent of minimised radii: 2.00000
n=10 prefactor A: 18998.1 eV/nm
n=10 wall energy at minimum: 18998.1 eV/nm
n=10 total energy: 89681 eV/nm
Ten separate hollow n=1 lines: 17717 eV/nm
Ellipse 2:1, wall energy / A: 1.00000
Hollow-core threshold b, alpha=1: 2.53 nm
Hollow-core threshold b, alpha=4: 0.63 nm
n=10 radius for gamma=1 J/m^2: 484.4 nm
n=10 radius for gamma=4 J/m^2: 121.1 nm
Temperature: 2500 K
Volume per SiC pair: 0.02081 nm^3
Supersaturation 0.1 %: dg = 1.658 MJ/m^3
  n=3: radius 21.42 nm, local exponent 1.966
  n=10: radius 206.77 nm, local exponent 1.745
Supersaturation 1.0 %: dg = 16.507 MJ/m^3
  n=3: radius 18.86 nm, local exponent 1.763
  n=10: radius 121.13 nm, local exponent 1.333
n=10 etching limit: dg = -2.064 MJ/m^3
n=10 limiting undersaturation: 0.124 %
n=10 radius at etching limit: 484.4 nm
Periodic shear law, n=1: radius change -3.377 %
Periodic shear law, n=2: radius change -0.809 %
Periodic shear law, n=10: radius change -0.032 %
n=10 hexagonal hole side: 253.7 nm
n=10 hexagon centre-to-face: 219.7 nm
n=10 free-rod twist: radius change -0.233 %
checks complete
```
